**Inversion of a two-level system by a chirped pulse**

For constant Rabi frequency $\Omega$ and detuning sweep rate $\alpha>0$, an unlimited sweep inverts the system with probability $1-\exp[-\pi\Omega^2/(2\alpha)]$. The program asserts that this loss agrees with direct propagation for four values of $\Omega/\sqrt\alpha$, and that the contour-integral solution agrees with propagation between two finite times. For a Gaussian pulse of unchirped area $\Theta$, the loss approaches $\exp(-\Theta^2/4)$ as the chirp grows at fixed energy; the program asserts this for $\Theta=\pi$. The worked pulse has $\Theta=2\pi$ and is sized for a GaAs quantum dot with rough typical parameters. Its propagated loss is $3.6\times10^{-6}$, while the formula with the peak coupling gives $5.1\times10^{-5}$. The program also asserts that this pulse loses less than a tenth as much as a $\pi$ pulse when the area is 20 % low or the frequency is 3 meV off. Estimates for the solid show that radiative decay costs about 1 %, and that at 4 K phonons disturb a falling chirp far more than a rising one.

## Numerical verification

```python
# Result under test: a two-level system with constant Rabi frequency Omega and
# detuning alpha*t, swept from minus to plus infinity, is inverted with
# probability 1 - exp(-pi*Omega^2/(2*alpha)).
# H/hbar = 1/2 [[Delta, Omega], [Omega, -Delta]] in the basis (ground, exciton);
# Delta = laser minus exciton angular frequency. A Gaussian pulse has unchirped
# area Theta, field width tau0 (exp(-t^2/(2 tau0^2))) and dispersion gdd.
# Times are in ps and angular frequencies in rad/ps unless a name says SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.special import gamma

pi = np.pi
HBAR = const.hbar / const.e * 1e15          # meV ps


def midpoints(start, stop, count=2**14):
    step = (stop - start) / count
    return start + step * (np.arange(count) + 0.5), step


def evolve(hamiltonians, step):
    """Time-ordered product of exponentials; the count is a power of two."""
    values, vectors = np.linalg.eigh(hamiltonians)
    phases = np.exp(-1j * values * step)
    product = (vectors * phases[:, None, :]) @ np.swapaxes(vectors, 1, 2)
    while len(product) > 1:
        product = product[1::2] @ product[0::2]
    return product[0]


def two_level(rabi, detuning):
    rabi, detuning = np.broadcast_arrays(rabi, detuning)
    h = np.zeros((rabi.size, 2, 2))
    h[:, 0, 0], h[:, 1, 1] = detuning / 2, -detuning / 2
    h[:, 0, 1] = h[:, 1, 0] = rabi / 2
    return h


def crossing_loss(rabi, sweep):
    return np.exp(-pi * rabi**2 / (2 * sweep))


# --- constant coupling: direct propagation against the closed formula ---
sweep_checks = []
for ratio in (0.5, 1.0, 1.5, 2.0):          # Omega/sqrt(alpha), with alpha = 1
    t, step = midpoints(-40.0, 40.0)
    u = evolve(two_level(ratio, t), step)
    ends = np.linalg.eigh(two_level(ratio, np.array([-40.0, 40.0])))[1]
    lost = abs(ends[1][:, 1] @ u @ ends[0][:, 0])**2
    assert abs(lost / crossing_loss(ratio, 1.0) - 1) < 3e-3
    sweep_checks.append((ratio, lost, crossing_loss(ratio, 1.0)))


# --- contour-integral solution against propagation and its early-time norm ---
def contour_integral(time, rabi, sweep, power):
    nu = rabi**2 / (4 * sweep)
    x, w = np.polynomial.legendre.leggauss(240)

    def kernel(log_k):
        k = np.exp(log_k)
        return (np.exp(1j * nu * log_k + 1j * k * time - 1j * k**2 / (2 * sweep))
                * (1j * k)**power)
    length = np.log(16.0)
    s = length * (x + 1) / 2
    legs = np.sum(w * (kernel(s + 7j * pi / 4) - kernel(s - 1j * pi / 4)))
    angle = -pi / 4 + pi * (x + 1)
    return legs * length / 2 + 1j * pi * np.sum(w * kernel(1j * angle))


def contour_state(time, rabi, sweep):
    a = contour_integral(time, rabi, sweep, 0)
    a_dot = contour_integral(time, rabi, sweep, 1)
    phase = np.exp(-1j * sweep * time**2 / 4)
    return np.array([a * phase, 2j / rabi * a_dot * phase])


rabi_c, sweep_c = 1.1, 1.3
first, last = (contour_state(s, rabi_c, sweep_c) for s in (-2.0, 2.5))
t, step = midpoints(-2.0, 2.5)
carried = evolve(two_level(rabi_c, sweep_c * t), step) @ first
assert np.linalg.norm(carried - last) < 1e-5 * np.linalg.norm(last)
nu_c = rabi_c**2 / (4 * sweep_c)
loop = (np.exp(-2 * pi * nu_c) - 1) * gamma(1j * nu_c)
early_norm = np.exp(pi * nu_c) * abs(loop)**2
assert abs(np.linalg.norm(first)**2 / early_norm - 1) < 1e-7


# --- Gaussian pulse with spectral phase ---
def chirped_pulse(area, tau0, gdd):
    tau = np.sqrt(tau0**4 + gdd**2) / tau0
    peak = area / (np.sqrt(2 * pi) * tau0) * np.sqrt(tau0 / tau)
    return peak, tau, gdd / (tau0**4 + gdd**2)


def pulse_loss(area, tau0, gdd, offset=0.0):
    """Ground-state population left after the pulse."""
    peak, tau, sweep = chirped_pulse(area, tau0, gdd)
    t, step = midpoints(-7 * tau, 7 * tau)
    rabi = peak * np.exp(-t**2 / (2 * tau**2))
    return abs(evolve(two_level(rabi, sweep * t + offset), step)[0, 0])**2


tau0, gdd, area = 0.15, 0.45, 2 * pi
peak, tau, sweep = chirped_pulse(area, tau0, gdd)
freq = np.linspace(-60, 60, 8001)
spectrum = area * np.exp(-freq**2 * tau0**2 / 2 + 0.5j * gdd * freq**2)


def field_at(time):
    return trapezoid(spectrum * np.exp(-1j * freq * time), freq) / (2 * pi)


assert abs(abs(field_at(0.0)) / peak - 1) < 1e-6
assert abs(abs(field_at(tau)) / (peak * np.exp(-0.5)) - 1) < 1e-6
curvature = -2 * np.angle(field_at(0.3) / field_at(0.0)) / 0.3**2
assert abs(curvature / sweep - 1) < 1e-6

# Large chirp at fixed energy: the loss tends to exp(-Theta^2/4).
limit = np.exp(-pi**2 / 4)
stretch_losses = [(g, pulse_loss(pi, 1.0, g)) for g in (20.0, 200.0)]
errors = [abs(np.log(value / limit)) for _, value in stretch_losses]
assert errors[1] < 0.05 and errors[1] < 0.5 * errors[0]

# Area scan: resonant pulse oscillates, chirped pulse saturates.
scan = []
for multiple in (0.5, 1.0, 1.5, 2.0, 2.5):
    theta = multiple * pi
    resonant = 1 - pulse_loss(theta, tau0, 0.0)
    chirped = 1 - pulse_loss(theta, tau0, gdd)
    p, _, a = chirped_pulse(theta, tau0, gdd)
    predicted = 1 - crossing_loss(p, a)
    assert abs(resonant - np.sin(theta / 2)**2) < 1e-5
    assert abs(chirped - predicted) < 0.02
    scan.append((multiple, resonant, chirped, predicted))
example_loss = pulse_loss(area, tau0, gdd)
assert example_loss < 5e-4
assert abs(pulse_loss(area, tau0, -gdd) - example_loss) < 1e-7

weak_chirped, weak_pi = pulse_loss(0.8 * area, tau0, gdd), pulse_loss(0.8 * pi, tau0, 0.0)
assert weak_pi > 10 * weak_chirped
offset_mev = 3.0
offset = offset_mev / HBAR
shift_chirped = pulse_loss(area, tau0, gdd, offset)
shift_pi = pulse_loss(pi, tau0, 0.0, offset)
crossing_time = -offset / sweep
local_rabi = peak * np.exp(-crossing_time**2 / (2 * tau**2))
local_loss = crossing_loss(local_rabi, sweep)
assert shift_chirped < 0.01 and local_loss < 0.01
assert shift_pi > 10 * shift_chirped

# Following at mid-pulse, and slow driving without a crossing.
t, step = midpoints(-7 * tau, 0.0)
u = evolve(two_level(peak * np.exp(-t**2 / (2 * tau**2)), sweep * t), step)
upper_mid = abs(np.array([1.0, 1.0]) @ u[:, 0])**2 / 2
assert upper_mid < 0.02
t, step = midpoints(-7 * tau, 7 * tau)
envelope = peak * np.exp(-t**2 / (2 * tau**2))
no_crossing = abs(evolve(two_level(envelope, 2 * peak), step)[1, 0])**2
assert no_crossing < 1e-4

# --- neglected effects for a GaAs dot, rough typical parameters ---
exciton_ev, dipole_enm, lifetime_ps = 1.6, 0.6, 500.0
binding_mev, fine_mev, higher_mev = 3.0, 0.010, 30.0
density, sound = 5370.0, 5110.0             # kg/m^3, m/s
def_e, def_h = 7.0, -3.5                    # deformation potentials, eV
width_e, width_h = 5.0e-9, 4.3e-9           # wavefunction exp(-r^2/(2 width^2)), m


def deformation(q):
    return const.e * (def_e * np.exp(-(q * width_e)**2 / 4)
                      - def_h * np.exp(-(q * width_h)**2 / 4))


def spectral_density(omega_si):
    return (omega_si**3 * deformation(omega_si / sound)**2
            / (4 * pi**2 * density * const.hbar * sound**5))


# Explicit sum over phonon modes in a periodic box checks the density.
box = 200e-9
n = np.arange(-38, 39)
q = 2 * pi / box * np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n**2)
mode_sum = np.sum(q * deformation(q)**2) / (2 * density * box**3 * const.hbar * sound)
w_si = np.linspace(0, 1e13, 20001)
assert abs(mode_sum / trapezoid(spectral_density(w_si), w_si) - 1) < 2e-3

# Exciton-projector matrix element between dressed states.
v = np.linalg.eigh(two_level(np.array([1.3]), np.array([0.7])))[1][0]
assert abs((v[1, 0] * v[1, 1])**2 - 1.3**2 / (4 * (1.3**2 + 0.7**2))) < 1e-12

gap = np.sqrt(envelope**2 + (sweep * t)**2)


def phonon_failure(sign, kelvin):
    """Memoryless golden-rule estimate of the population that leaves the followed branch.

    It ignores the finite duration of the pulse. For the worked pulse with positive
    chirp at 4 K this makes the loss about ten times too low.
    """
    occupation = 1 / np.expm1(const.hbar * gap * 1e12 / (const.k * kelvin))
    base = pi / 2 * (envelope / gap)**2 * spectral_density(gap * 1e12) * 1e-12
    up, down = base * occupation, base * (occupation + 1)
    out, back = (up, down) if sign > 0 else (down, up)
    total = cumulative_trapezoid(out + back, t, initial=0)
    kept = np.exp(-total[-1]) * (1 + trapezoid(back * np.exp(total), t))
    return 1 - kept


phonons = {(s, k): phonon_failure(s, k) for k in (4, 77) for s in (1, -1)}
assert phonons[-1, 4] > 5 * phonons[1, 4]

exciton_share = (1 + sweep * t / gap) / 2
inside = t < 2 * tau
radiative = trapezoid(exciton_share[inside], t[inside]) / lifetime_ps

# Four levels: ground, driven exciton, other bright exciton, biexciton.
h4 = np.zeros((t.size, 4, 4))
h4[:, 1, 1] = h4[:, 2, 2] = -sweep * t
h4[:, 3, 3] = -2 * sweep * t - binding_mev / HBAR
h4[:, 0, 1] = h4[:, 1, 0] = h4[:, 2, 3] = h4[:, 3, 2] = envelope / 2
h4[:, 1, 2] = h4[:, 2, 1] = fine_mev / HBAR / 2
four = abs(evolve(h4, step)[:, 0])**2
assert abs(four.sum() - 1) < 1e-9 and four[3] < 0.01

counter_uev = (HBAR * peak)**2 / (8 * exciton_ev * 1e3) * 1e3
far_weight = np.exp(-(higher_mev / HBAR * tau0)**2)
field_mv_cm = HBAR * peak * 1e-3 / (dipole_enm * 1e-9) * 1e-8
wavelength = const.h * const.c / (exciton_ev * const.e) * 1e9

# --- printed results ---
print("Constant coupling: Omega/sqrt(alpha), propagated loss, formula loss")
for row in sweep_checks:
    print("  %.1f  %.5f  %.5f" % row)
print("Omega^2/alpha for 99 %% inversion: %.3f" % (2 * np.log(100) / pi))
print("Large-chirp area for 99 %% inversion: %.3f pi" % (2 * np.sqrt(np.log(100)) / pi))
print("Area pi, large-chirp limit of loss: %.5f" % limit)
for g, value in stretch_losses:
    print("  gdd/tau0^2 = %.0f: propagated loss %.5f" % (g, value))
print("Exciton energy: %.2f eV, wavelength %.0f nm" % (exciton_ev, wavelength))
print("Unchirped field width tau0: %.2f ps" % tau0)
print("Unchirped intensity FWHM: %.3f ps" % (2 * np.sqrt(np.log(2)) * tau0))
print("Dispersion: %.2f ps^2; unchirped area: %.1f pi" % (gdd, area / pi))
print("Stretched field width tau: %.3f ps" % tau)
print("Peak Rabi frequency: %.3f rad/ps" % peak)
print("Peak Rabi energy: %.3f meV" % (HBAR * peak))
print("Dipole: %.1f e nm; peak field amplitude: %.4f MV/cm" % (dipole_enm, field_mv_cm))
print("Sweep rate alpha: %.4f rad/ps^2" % sweep)
print("Omega_p^2/alpha: %.3f" % (peak**2 / sweep))
print("Crossing time Omega_p/alpha: %.3f ps" % (peak / sweep))
print("Ratio Omega_p/(alpha tau): %.3f" % (peak / sweep / tau))
print("Loss, formula with peak coupling: %.2e" % crossing_loss(peak, sweep))
print("Loss, propagated Gaussian pulse: %.2e" % example_loss)
print("Upper dressed population at mid-pulse: %.4f" % upper_mid)
print("Exciton left by slow pulse without crossing: %.1e" % no_crossing)
print("Area/pi, inversion: resonant, chirped, formula")
for row in scan:
    print("  %.1f  %.5f  %.5f  %.5f" % row)
print("Loss at 20 %% low area: chirped %.2e, pi pulse %.4f" % (weak_chirped, weak_pi))
print("Loss at %.0f meV offset: chirped %.2e, pi pulse %.4f"
      % (offset_mev, shift_chirped, shift_pi))
print("  crossing at %.3f ps, local-formula loss %.2e" % (crossing_time, local_loss))
print("Phonon inputs: density %.0f kg/m^3, sound %.0f m/s" % (density, sound))
print("  deformation potentials %.1f and %.1f eV" % (def_e, def_h))
print("  electron and hole widths %.1f and %.1f nm" % (width_e * 1e9, width_h * 1e9))
for kelvin in (4, 77):
    print("Memoryless golden-rule phonon loss at %d K: positive chirp %.1e, negative %.1e"
          % (kelvin, phonons[1, kelvin], phonons[-1, kelvin]))
print("Photon emission probability up to 2 tau, lifetime %.0f ps: %.4f" % (lifetime_ps, radiative))
print("Biexciton binding %.1f meV, fine splitting %.0f ueV" % (binding_mev, fine_mev * 1e3))
print("  final biexciton population: %.1e" % four[3])
print("Counter-rotating shift: %.2f ueV" % counter_uev)
print("Relative spectral intensity at %.0f meV: %.1e" % (higher_mev, far_weight))
print("all assertions hold")
```

Running it gives:

```
Constant coupling: Omega/sqrt(alpha), propagated loss, formula loss
  0.5  0.67523  0.67523
  1.0  0.20787  0.20788
  1.5  0.02919  0.02918
  2.0  0.00187  0.00187
Omega^2/alpha for 99 % inversion: 2.932
Large-chirp area for 99 % inversion: 1.366 pi
Area pi, large-chirp limit of loss: 0.08480
  gdd/tau0^2 = 20: propagated loss 0.07629
  gdd/tau0^2 = 200: propagated loss 0.08398
Exciton energy: 1.60 eV, wavelength 775 nm
Unchirped field width tau0: 0.15 ps
Unchirped intensity FWHM: 0.250 ps
Dispersion: 0.45 ps^2; unchirped area: 2.0 pi
Stretched field width tau: 3.004 ps
Peak Rabi frequency: 3.734 rad/ps
Peak Rabi energy: 2.458 meV
Dipole: 0.6 e nm; peak field amplitude: 0.0410 MV/cm
Sweep rate alpha: 2.2167 rad/ps^2
Omega_p^2/alpha: 6.291
Crossing time Omega_p/alpha: 1.685 ps
Ratio Omega_p/(alpha tau): 0.561
Loss, formula with peak coupling: 5.11e-05
Loss, propagated Gaussian pulse: 3.64e-06
Upper dressed population at mid-pulse: 0.0069
Exciton left by slow pulse without crossing: 9.5e-23
Area/pi, inversion: resonant, chirped, formula
  0.5  0.50000  0.46367  0.46077
  1.0  1.00000  0.92371  0.91546
  1.5  0.50000  0.99791  0.99615
  2.0  0.00000  1.00000  0.99995
  2.5  0.50000  1.00000  1.00000
Loss at 20 % low area: chirped 7.83e-04, pi pulse 0.0955
Loss at 3 meV offset: chirped 4.33e-03, pi pulse 0.4065
  crossing at -2.056 ps, local-formula loss 2.06e-03
Phonon inputs: density 5370 kg/m^3, sound 5110 m/s
  deformation potentials 7.0 and -3.5 eV
  electron and hole widths 5.0 and 4.3 nm
Memoryless golden-rule phonon loss at 4 K: positive chirp 7.5e-06, negative 1.2e-02
Memoryless golden-rule phonon loss at 77 K: positive chirp 2.5e-02, negative 3.6e-02
Photon emission probability up to 2 tau, lifetime 500 ps: 0.0120
Biexciton binding 3.0 meV, fine splitting 10 ueV
  final biexciton population: 5.3e-06
Counter-rotating shift: 0.47 ueV
Relative spectral intensity at 30 meV: 5.0e-21
all assertions hold
```
